# Why a filled symmetric vacancy level drives only breathing at first order: test program

The molecular numbers use the small basis 6-31G, so they illustrate the point and are not converged values.

```python
"""
Result under test: a filled totally symmetric (a1) level built from four s orbitals
on a regular tetrahedron exerts forces only along the breathing displacement.
Symbols: d = centre-to-metal distance, L = metal-metal distance, t = hopping size,
lam = hopping decay length, K = spring constant of each metal to its ideal site.
Irreducible representations of the tetrahedral group Td: A1, A2, E, T1, T2.
Model units: nm and eV. Forces on four metals are stored as 4 x 3 arrays.
"""
import itertools
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh
from scipy.special import lambertw
from pyscf import gto, scf

d, t, lam, K = 0.198, 0.6, 0.15, 600.0
corners = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]], float)
normals = corners / np.sqrt(3)
R0 = d * normals
L = np.linalg.norm(R0[0] - R0[1])
breathing = normals.ravel() / 2          # unit vector, outward


# ---------- symmetry projectors on the 12 displacements ----------
def build_group():
    ops = []
    for perm in itertools.permutations(range(3)):
        for signs in itertools.product([1, -1], repeat=3):
            g = np.zeros((3, 3))
            for row in range(3):
                g[row, perm[row]] = signs[row]
            images = corners @ g.T
            match = [[np.allclose(a, b) for b in corners] for a in images]
            if all(any(m) for m in match):
                ops.append((g, np.array([m.index(True) for m in match])))
    return ops


group = build_group()
assert len(group) == 24
# keys: (trace, determinant) identify the classes E, C3, C2, S4, mirror
classes = [(3, 1), (0, 1), (-1, 1), (-1, -1), (1, -1)]
characters = {"A1": [1, 1, 1, 1, 1], "A2": [1, 1, 1, -1, -1],
              "E": [2, -1, 2, 0, 0], "T1": [3, 0, -1, 1, -1],
              "T2": [3, 0, -1, -1, 1]}
proj = {name: np.zeros((12, 12)) for name in characters}
for g, target in group:
    D = np.zeros((12, 12))
    for i, j in enumerate(target):
        D[3*j:3*j+3, 3*i:3*i+3] = g
    which = classes.index((round(np.trace(g)), round(np.linalg.det(g))))
    for name, chi in characters.items():
        proj[name] += chi[0] * chi[which] * D / 24
counts = {n: round(np.trace(p)) for n, p in proj.items()}
assert counts == {"A1": 1, "A2": 0, "E": 2, "T1": 3, "T2": 6}
assert np.allclose(proj["A1"], np.outer(breathing, breathing))


def part(F, name):
    return np.linalg.norm(proj[name] @ np.ravel(F))


def lowering(F):
    F = np.ravel(F)
    return np.linalg.norm(F - proj["A1"] @ F)


# ---------- tight-binding cluster ----------
def geometry(R):
    diff = R[:, None] - R[None]
    dist = np.sqrt((diff**2).sum(-1)) + np.eye(4)
    return diff / dist[..., None], dist


def hamiltonian(R, onsite=None):
    _, dist = geometry(R)
    H = -t * np.exp(-(dist - L) / lam)
    np.fill_diagonal(H, 0.0 if onsite is None else onsite)
    return H


def density_a1(R, electrons=2, onsite=None):
    c = np.linalg.eigh(hamiltonian(R, onsite))[1][:, 0]
    return electrons * np.outer(c, c)


def force(R, P):
    unit, dist = geometry(R)
    slope = t / lam * np.exp(-(dist - L) / lam)
    return -(2 * P * slope)[..., None].__mul__(unit).sum(1)


def energy(R):
    return 2 * np.linalg.eigvalsh(hamiltonian(R))[0]


def numerical_force(fun, R, h=1e-5):
    F = np.zeros(12)
    for k in range(12):
        step = np.zeros(12)
        step[k] = h
        s = step.reshape(4, 3)
        F[k] = -(fun(R + s) - fun(R - s)) / (2 * h)
    return F.reshape(4, 3)


def hessian(fun, R, h=1e-4):
    M = np.zeros((12, 12))
    I = np.eye(12).reshape(12, 4, 3) * h
    for a in range(12):
        for b in range(a, 12):
            M[a, b] = M[b, a] = (fun(R+I[a]+I[b]) - fun(R+I[a]-I[b])
                                 - fun(R-I[a]+I[b]) + fun(R-I[a]-I[b])) / (4*h*h)
    return M


levels = np.linalg.eigvalsh(hamiltonian(R0))
assert np.allclose(levels, [-3*t, t, t, t])

# Hellmann-Feynman force against differentiated eigenvalues, low symmetry
rng = np.random.default_rng(7)
R_low = R0 + 0.01 * rng.normal(size=(4, 3))
assert np.allclose(force(R_low, density_a1(R_low)),
                   numerical_force(energy, R_low), atol=1e-5)
assert lowering(force(R_low, density_a1(R_low))) > 0.1

# symmetric geometry: breathing only, size sqrt(6) t/lam, inward
F_num = numerical_force(energy, R0)
pull = np.sqrt(6) * t / lam
assert lowering(F_num) < 1e-5
assert np.allclose(F_num, -pull * normals, atol=1e-5)
residual_model = lowering(force(R0, density_a1(R0)))

# electrons in t2: one electron lowers symmetry, six do not
tetragonal = np.array([1, 1, -1, -1]) / 2
trigonal = np.array([3, -1, -1, -1]) / np.sqrt(12)
F_tet = force(R0, np.outer(tetragonal, tetragonal))
F_tri = force(R0, np.outer(trigonal, trigonal))
jt_force = 2 * t / (np.sqrt(3) * lam)
assert np.isclose(part(F_tet, "E"), jt_force) and part(F_tet, "T2") < 1e-10
assert np.isclose(part(F_tri, "T2"), jt_force) and part(F_tri, "E") < 1e-10
V = np.linalg.eigh(hamiltonian(R0))[1][:, 1:]
F_full = force(R0, 2 * V @ V.T)
assert np.allclose(F_full, pull * normals)


# ---------- second order ----------
def stiffness(hop, length):
    a, b = hop / lam**2, hop / (lam * length)
    return {"A1": -4*a, "E": -a + 3*b, "T1": 4*b, "T2": -3*a + 2*b}


def check_stiffness(M, k):
    for name, dim in (("A1", 1), ("E", 2), ("T1", 3), ("T2", 3)):
        # rigid translations add three zeros to the T2 trace
        assert abs(np.trace(proj[name] @ M) / dim - k[name]) < 0.02
    full = [0]*3 + [k["A1"]] + [k["E"]]*2 + [k["T1"]]*3 + [k["T2"]]*3
    assert np.allclose(np.linalg.eigvalsh(M), np.sort(full), atol=0.02)


k0 = stiffness(t, L)
M0 = hessian(energy, R0)
check_stiffness(M0, k0)
P0 = density_a1(R0)
M_frozen = hessian(lambda R: np.sum(P0 * hamiltonian(R)), R0)
mixing = {n: np.trace(proj[n] @ (M0 - M_frozen)) for n in ("A1", "E", "T1", "T2")}
assert abs(mixing["T2"] / 3 + t / lam**2) < 0.02
assert max(abs(mixing[n]) for n in ("A1", "E", "T1")) < 0.02

# ---------- full relaxation from a symmetry-broken start ----------
u = 0.005 * rng.normal(size=(4, 3))
for _ in range(200):
    R = R0 + u
    u = force(R, density_a1(R)) / K
linear_shift = pull / K
growth = np.sqrt(8/3) / lam
shift = -lambertw(-growth * linear_shift).real / growth
assert lowering(u) < 1e-10 and np.allclose(u, -shift * normals, atol=1e-10)
R_rel = R0 + u
L_rel = np.linalg.norm(R_rel[0] - R_rel[1])
t_rel = -hamiltonian(R_rel)[0, 1]
k_rel = stiffness(t_rel, L_rel)
check_stiffness(hessian(energy, R_rel), k_rel)
assert min(K + x for x in k_rel.values()) > 0
gain = energy(R0) - energy(R_rel) - K * np.sum(u**2) / 2
assert gain > 0

# ---------- sizes of neglected effects ----------
sigma = 0.01
samples = []
for _ in range(4000):
    R = R0 + sigma * rng.normal(size=(4, 3))
    samples.append(lowering(force(R, density_a1(R)))**2)
rms_sampled = np.sqrt(np.mean(samples))
rms_formula = sigma * np.sqrt(3*k0["T1"]**2 + 2*k0["E"]**2 + 3*k0["T2"]**2)
assert abs(rms_sampled / rms_formula - 1) < 0.10   # higher orders in sigma/lam


def chemical_fraction(delta):
    F = force(R0, density_a1(R0, onsite=np.array([delta, 0, 0, 0])))
    return lowering(F) / part(F, "A1")


delta = -0.5
assert abs(chemical_fraction(-0.005) / (0.005 / (8*np.sqrt(2)*t)) - 1) < 0.02
chem_first = abs(delta) / (8 * np.sqrt(2) * t)
chem_full = chemical_fraction(delta)

overlap = 0.1


def energy_overlap(R):
    H = hamiltonian(R)
    return 2 * eigh(H, np.eye(4) - overlap * H / t, eigvals_only=True)[0]


F_ov = numerical_force(energy_overlap, R0)
ov_factor = part(F_ov, "A1") / part(F_num, "A1")
assert lowering(F_ov) < 1e-5
assert abs(ov_factor - 1 / (1 + 3*overlap)**2) < 1e-5

T, mass_u = 300.0, 65.4
kT = sc.k * T / sc.e
omega = np.sqrt(K * sc.e * 1e18 / (mass_u * sc.atomic_mass))
quantum = sc.hbar * omega / sc.e
thermal = np.sqrt(quantum / (2*K) / np.tanh(quantum / (2*kT)))
boltzmann = np.exp(-4*t / kT)
charge, eps = 2.0, 4.0
coulomb = sc.e / (4*np.pi*sc.epsilon_0) * 1e9       # eV nm
ionic_push = charge**2 * coulomb / (eps * d**2)

# ---------- Hartree-Fock check: Na4(2+), two valence electrons in a1 ----------
edge = 0.36
R_na = corners * edge / np.sqrt(8)
to_ev_nm = (sc.physical_constants["Hartree energy in eV"][0]
            / (sc.physical_constants["Bohr radius"][0] * 1e9))


def sodium(R):
    mol = gto.M(atom=[["Na", tuple(10*x)] for x in R], basis="6-31g",
                charge=2, spin=0, unit="Angstrom", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol, mf.max_cycle = 1e-11, 200
    mf.kernel()
    assert mf.converged
    return mol, mf, -mf.nuc_grad_method().kernel() * to_ev_nm


mol, mf, F_na = sodium(R_na)
homo = mol.nelectron // 2 - 1
points = np.array([g @ np.array([0.5, 0.3, 0.9]) for g, _ in group])
psi = mol.eval_gto("GTOval", points) @ mf.mo_coeff[:, homo]
assert np.ptp(psi) < 1e-4 * np.max(np.abs(psi))     # orbital is a1
na_radial = np.mean(np.sum(F_na * normals, axis=1))
na_low = lowering(F_na)
assert na_low < 1e-3 and abs(na_radial) > 0.01
e_mode = proj["E"] @ np.arange(12.0)**2
e_mode /= np.linalg.norm(e_mode)
amplitude = 0.004
F_bent = sodium(R_na + amplitude * e_mode.reshape(4, 3))[2]
na_bent = lowering(F_bent)
assert na_bent > 20 * na_low

# ---------- output ----------
print(f"input: metal distance d = {d:.3f} nm, edge L = {L:.4f} nm")
print(f"input: hopping t = {t:.2f} eV, decay length = {lam:.2f} nm")
print(f"input: spring constant K = {K:.0f} eV/nm^2")
print(f"displacement counts: {counts}")
print(f"a1 level = {levels[0]:.3f} eV, t2 level = {levels[1]:.3f} eV")
print(f"a1-t2 gap = {levels[1]-levels[0]:.3f} eV")
print(f"slope t/lam = {t/lam:.3f} eV/nm")
print(f"a1^2 outward force per metal = {np.sum(F_num[0]*normals[0]):.3f} eV/nm")
print(f"a1^2 12-component force norm = {part(F_num, 'A1'):.3f} eV/nm")
print(f"a1^2 symmetry-lowering force = {residual_model:.1e} eV/nm")
print(f"one tetragonal t2 electron: E force = {part(F_tet, 'E'):.3f} eV/nm")
print(f"one trigonal t2 electron: T2 force = {part(F_tri, 'T2'):.3f} eV/nm")
print(f"filled t2: outward force per metal = {F_full[0]@normals[0]:.3f} eV/nm")
for name in ("A1", "E", "T1", "T2"):
    print(f"{name} electronic stiffness: ideal {k0[name]:.2f}, "
          f"relaxed {k_rel[name]:.2f} eV/nm^2")
print(f"a1-t2 mixing part of T2 stiffness = {mixing['T2']/3:.2f} eV/nm^2")
print(f"smallest total stiffness, relaxed = {K+min(k_rel.values()):.1f} eV/nm^2")
print(f"linear inward shift = {linear_shift:.5f} nm")
print(f"full inward shift = {shift:.5f} nm = {100*shift/d:.2f} % of d")
print(f"relaxed edge = {L_rel:.4f} nm, relaxed hopping = {t_rel:.4f} eV")
print(f"relaxed a1 level = {energy(R_rel)/2:.3f} eV")
print(f"relaxation energy gain = {gain:.4f} eV")
print(f"symmetry-lowering shift after relaxation = {lowering(u):.1e} nm")
print(f"disorder input: rms displacement per coordinate = {sigma:.3f} nm")
print(f"rms disorder force off breathing, cage rotation included: formula {rms_formula:.3f}, "
      f"sampled {rms_sampled:.3f} eV/nm")
print(f"disorder force / breathing force = {100*rms_sampled/(2*pull):.2f} %")
print(f"unlike cation input: on-site shift = {delta:.2f} eV")
print(f"unlike cation lowering fraction: first order {100*chem_first:.2f} %, "
      f"full {100*chem_full:.2f} %")
print(f"overlap input = {overlap:.2f}; force factor = {ov_factor:.4f}")
print(f"temperature = {T:.0f} K, kT = {1000*kT:.2f} meV, mass = {mass_u:.1f} u")
print(f"vibrational quantum = {1000*quantum:.2f} meV")
print(f"thermal rms displacement per coordinate = {thermal:.5f} nm")
print(f"Boltzmann factor for the a1-t2 gap = {boltzmann:.1e}")
print(f"ionic input: charges = {charge:.0f} e, dielectric constant = {eps:.0f}")
print(f"screened ionic push, emptied vacancy = {ionic_push:.2f} eV/nm")
print(f"fraction of that push that cancels the a1^2 pull = {pull/ionic_push:.3f}")
print(f"Na4(2+) RHF/6-31G: edge = {edge:.2f} nm")
print(f"Na4(2+) outward force per atom = {na_radial:.4f} eV/nm")
print(f"Na4(2+) symmetry-lowering force = {na_low:.1e} eV/nm")
print(f"Na4(2+) bent by {amplitude:.3f} nm along E: "
      f"lowering force = {na_bent:.4f} eV/nm")
print("done: every assertion held")
```

It prints:

```
input: metal distance d = 0.198 nm, edge L = 0.3233 nm
input: hopping t = 0.60 eV, decay length = 0.15 nm
input: spring constant K = 600 eV/nm^2
displacement counts: {'A1': 1, 'A2': 0, 'E': 2, 'T1': 3, 'T2': 6}
a1 level = -1.800 eV, t2 level = 0.600 eV
a1-t2 gap = 2.400 eV
slope t/lam = 4.000 eV/nm
a1^2 outward force per metal = -9.798 eV/nm
a1^2 12-component force norm = 19.596 eV/nm
a1^2 symmetry-lowering force = 3.2e-15 eV/nm
one tetragonal t2 electron: E force = 4.619 eV/nm
one trigonal t2 electron: T2 force = 4.619 eV/nm
filled t2: outward force per metal = 9.798 eV/nm
A1 electronic stiffness: ideal -106.67, relaxed -133.18 eV/nm^2
E electronic stiffness: ideal 10.45, relaxed 18.36 eV/nm^2
T1 electronic stiffness: ideal 49.48, relaxed 68.87 eV/nm^2
T2 electronic stiffness: ideal -55.26, relaxed -65.44 eV/nm^2
a1-t2 mixing part of T2 stiffness = -26.67 eV/nm^2
smallest total stiffness, relaxed = 466.8 eV/nm^2
linear inward shift = 0.01633 nm
full inward shift = 0.02039 nm = 10.30 % of d
relaxed edge = 0.2900 nm, relaxed hopping = 0.7491 eV
relaxed a1 level = -2.247 eV
relaxation energy gain = 0.3959 eV
symmetry-lowering shift after relaxation = 1.1e-17 nm
disorder input: rms displacement per coordinate = 0.010 nm
rms disorder force off breathing, cage rotation included: formula 1.293, sampled 1.298 eV/nm
disorder force / breathing force = 6.62 %
unlike cation input: on-site shift = -0.50 eV
unlike cation lowering fraction: first order 7.37 %, full 7.70 %
overlap input = 0.10; force factor = 0.5917
temperature = 300 K, kT = 25.85 meV, mass = 65.4 u
vibrational quantum = 19.58 meV
thermal rms displacement per coordinate = 0.00672 nm
Boltzmann factor for the a1-t2 gap = 4.8e-41
ionic input: charges = 2 e, dielectric constant = 4
screened ionic push, emptied vacancy = 36.73 eV/nm
fraction of that push that cancels the a1^2 pull = 0.267
Na4(2+) RHF/6-31G: edge = 0.36 nm
Na4(2+) outward force per atom = 4.1812 eV/nm
Na4(2+) symmetry-lowering force = 8.8e-12 eV/nm
Na4(2+) bent by 0.004 nm along E: lowering force = 0.2484 eV/nm
done: every assertion held
```
